# Emitter injection efficiency with unequal intrinsic densities

## The device and the premises

In an npn transistor under forward emitter bias, two currents cross the emitter junction. Electrons enter the base with current density $J_n$, and holes enter the emitter with current density $J_p$. Both are counted positive for conventional current flowing from base to emitter. The emitter injection efficiency is the electron share:

$$\gamma=\frac{J_n}{J_n+J_p},\qquad \beta_\gamma\equiv\frac{\gamma}{1-\gamma}=\frac{J_n}{J_p}.$$

If every injected electron reached the collector and hole injection supplied the whole base current, $\beta_\gamma$ would be the common-emitter current gain.

The derivation uses these premises:

- The problem is one-dimensional and steady, with uniform doping in the emitter and in the base.
- All dopants are ionised, and carriers follow Boltzmann statistics.
- Injection is low, so majority densities stay at the doping values $N_E$ and $N_B$.
- Minority carriers in the neutral regions move by diffusion and recombine with a constant lifetime.
- Generation and recombination in the emitter space-charge layer are left out.
- The emitter contact is ohmic, so the excess hole density vanishes there.
- The collector junction is at zero bias, so the excess electron density vanishes at its base-side edge.
- The effective densities of states $N_C$ and $N_V$ are the same in emitter and base, while the band gaps may differ.

The widths $W_E$ and $W_B$ are those of the neutral regions. The example is a model silicon transistor at 300 K. Its gap before any reduction by doping is 1.12 eV (compiled value at 300 K, Wing 2021). Entries marked "assumed" are parameters of the model.

| Quantity | Emitter | Base |
|---|---|---|
| Doping | 10¹⁹ cm$^{-3}$ | 10¹⁷ cm$^{-3}$ |
| Neutral width | 0.2 µm | 0.3 µm (assumed) |
| Minority diffusion coefficient (assumed) | $D_E$ = 2 cm²/s | $D_B$ = 20 cm²/s |
| Minority diffusion length (assumed) | $L_E$ = 2 µm | $L_B$ = 20 µm |
| Gap reduction by doping (assumed) | 80 meV | 10 meV |

The gaps are therefore $G_E$ = 1.04 eV in the emitter and $G_B$ = 1.11 eV in the base.

## Currents in terms of the equilibrium minority densities

Let $x$ run through the neutral base from the emitter junction to the collector junction. The excess electron density $\Delta n$ obeys

$$\frac{d^2\Delta n}{dx^2}=\frac{\Delta n}{L_B^2},\qquad \Delta n(W_B)=0.$$

The solution is

$$\Delta n(x)=\Delta n(0)\,\frac{\sinh[(W_B-x)/L_B]}{\sinh(W_B/L_B)}.$$

At the junction, a forward voltage $V$ multiplies the equilibrium minority density $n_{B0}$ by $e^{qV/k_BT}$. Hence $\Delta n(0)=n_{B0}(e^{qV/k_BT}-1)$. The slope at $x=0$ gives

$$J_n=\frac{qD_Bn_{B0}}{L_B}\coth\frac{W_B}{L_B}\left(e^{qV/k_BT}-1\right).$$

The emitter has the same equation and the same kind of boundary conditions, with distance measured from the junction towards the contact. Thus

$$J_p=\frac{qD_Ep_{E0}}{L_E}\coth\frac{W_E}{L_E}\left(e^{qV/k_BT}-1\right).$$

The voltage factor cancels in the ratio:

$$\frac{J_p}{J_n}=\frac{D_E\,p_{E0}\,L_B}{D_B\,n_{B0}\,L_E}\tanh\frac{W_B}{L_B}\coth\frac{W_E}{L_E}.\tag{1}$$

What remains is to find the two equilibrium minority densities, $p_{E0}$ and $n_{B0}$.

## Wrong attempt: one intrinsic density for both regions

**This section is wrong. Its error is located two sections below.**

*Step A.* Both regions are silicon, so a single intrinsic density $n_i$ is used for both:

$$p_{E0}=\frac{n_i^2}{N_E},\qquad n_{B0}=\frac{n_i^2}{N_B}.$$

*Step B.* The factor $n_i^2$ cancels in equation (1), leaving

$$\left.\frac{J_p}{J_n}\right|_{\text{wrong}}=\frac{D_EN_BL_B}{D_BN_EL_E}\tanh\frac{W_B}{L_B}\coth\frac{W_E}{L_E}.$$

*Step C.* The table then gives $J_p/J_n$ = 0.00150, and therefore

- $\gamma_{\text{wrong}}$ = 0.9985,
- $\beta_{\gamma,\text{wrong}}$ = 665.

## The symptom: two barriers that ought to differ

The equilibrium densities can be checked against the band edges. In equilibrium the Fermi level is flat, so Boltzmann statistics turn each density ratio across the junction into a barrier height.

For electrons going from emitter to base, the barrier is the step in the conduction-band edge:

$$\Phi_n=E_{C,B}-E_{C,E}=k_BT\ln\frac{N_E}{n_{B0}}.$$

For holes going from base to emitter, it is the step in the valence-band edge:

$$\Phi_p=E_{V,B}-E_{V,E}=k_BT\ln\frac{N_B}{p_{E0}}.$$

Subtracting the two gives the difference of the gaps:

$$\Phi_n-\Phi_p=(E_{C,B}-E_{V,B})-(E_{C,E}-E_{V,E})=G_B-G_E.$$

For the model device this difference must be 70 meV. The densities of Step A give instead

$$\Phi_n=\Phi_p=k_BT\ln\frac{N_EN_B}{n_i^2},$$

a difference of zero. The attempt therefore contradicts the gaps of the device it is meant to describe.

## The faulty line

The fault lies in Step A, in writing the same $n_i$ in both fractions. The product of the equilibrium electron and hole densities in a region $j$ is

$$n_{ij}^2=N_CN_V\,e^{-G_j/k_BT},$$

and it depends on the gap of that region. Two regions of the same semiconductor share one intrinsic density under the present premises if their gaps are equal. Here the gaps differ, so the cancellation in Step B is not allowed. The diffusion solution and equation (1) are unaffected.

## The mended derivation

Each region now receives its own intrinsic density:

$$p_{E0}=\frac{n_{iE}^2}{N_E},\qquad n_{B0}=\frac{n_{iB}^2}{N_B}.$$

Their ratio is

$$\frac{p_{E0}}{n_{B0}}=\frac{N_B}{N_E}\,r,\qquad r\equiv\frac{n_{iE}^2}{n_{iB}^2}=e^{(G_B-G_E)/k_BT}.$$

Inserting this in equation (1) and using $\gamma=1/(1+J_p/J_n)$ gives the result:

$$\boxed{\gamma=\left[1+\frac{D_EN_BL_B\,n_{iE}^2}{D_BN_EL_E\,n_{iB}^2}\tanh\frac{W_B}{L_B}\coth\frac{W_E}{L_E}\right]^{-1}}$$

The barrier check is now satisfied, because $k_BT\ln r=G_B-G_E$.

### A compact form and its limits

Define an effective length for each region:

$$\ell_E=L_E\tanh\frac{W_E}{L_E},\qquad \ell_B=L_B\tanh\frac{W_B}{L_B}.$$

Then

$$\beta_\gamma=\frac{D_B\,N_E\,\ell_E}{D_E\,N_B\,\ell_B}\,\frac{n_{iB}^2}{n_{iE}^2}.\tag{2}$$

Since $\tanh u\to u$ for $u\to0$ and $\tanh u\to1$ for $u\to\infty$, the limits follow directly:

- **Short emitter and short base:** $\ell_E\to W_E$ and $\ell_B\to W_B$. With equal intrinsic densities, $\beta_\gamma\to D_BN_EW_E/(D_EN_BW_B)$.
- **Long emitter:** $\ell_E\to L_E$, so $L_E$ takes the place of $W_E$.

### Is the emitter transparent?

An emitter is called transparent when injected holes cross it to the contact with little recombination. The hole profile gives the fraction that arrives as the flux at the contact divided by the flux at the junction:

$$\frac{1/\sinh(W_E/L_E)}{\coth(W_E/L_E)}=\frac{1}{\cosh(W_E/L_E)}.$$

In the model device this fraction is 99.5 %. The effective length is $\ell_E$ = 0.1993 µm for a neutral width of 0.2 µm. Transparency thus fixes the length in equation (2), but it does not remove the factor $r$: the gap still sets how many holes are available at the junction edge.

## The size of the error

For the model device, $r$ = 15.0. The two calculations compare as follows.

| Quantity | Wrong attempt | Mended result |
|---|---|---|
| $J_p/J_n$ | 0.00150 | 0.0226 |
| $\gamma$ | 0.9985 | 0.9779 |
| Hole share $1-\gamma$ | 0.150 % | 2.21 % |
| $\beta_\gamma$ | 665 | 44.3 |

The wrong attempt overstates $\beta_\gamma$ by the factor

$$\frac{\beta_{\gamma,\text{wrong}}}{\beta_\gamma}=r.$$

The diffusion coefficients and the widths cancel from this factor, so the error depends on the gap difference and the temperature alone. By contrast, $\gamma$ itself is overstated by 2.10 %. A comparison of the two efficiencies conceals the error that $\beta_\gamma$ reveals, because $\beta_\gamma$ divides by the small difference $1-\gamma$.

Equation (2) also allows the error to be read as a loss of doping. The emitter injects as though it had the base's intrinsic density and the doping

$$N_{E,\text{eff}}=\frac{N_E}{r},$$

which is 6.67 × 10¹⁷ cm$^{-3}$ here, in place of the actual 10¹⁹ cm$^{-3}$.

## Two exercises

**1. Can a thicker emitter restore the promised gain?** Keep every other parameter of the model fixed and let $W_E$ grow.

*Solution.* In equation (2), $\ell_E$ rises with $W_E$ towards the bound $L_E$. The corresponding bound on $\beta_\gamma$ is

$$\beta_{\gamma,\max}=\beta_\gamma\,\frac{L_E}{\ell_E},$$

which equals 445. This lies below the value 665 that the wrong attempt promised for the 0.2 µm emitter. No emitter thickness restores that value in this model.

**2. How does $\beta_\gamma$ change from 300 K to 400 K?** Hold the gap difference, diffusion coefficients, diffusion lengths and widths fixed.

*Solution.* The temperature enters equation (2) through $1/r$, so with $T_1$ and $T_2$ for the lower and the higher temperature

$$\frac{\beta_\gamma(T_2)}{\beta_\gamma(T_1)}=\exp\!\left[\frac{G_B-G_E}{k_B}\left(\frac1{T_1}-\frac1{T_2}\right)\right].$$

The ratio is 1.97, and $\beta_\gamma$ rises from 44.3 to 87.2. The wrong expression contains no intrinsic densities and predicts a ratio of 1 under the same conditions.